# Viscosity of a binary gas mixture: where does the two-by-two formula come from, and can it give $D_{12}$?

**Question.** I have viscosity readings for hydrogen, for sulfur hexafluoride and for one mixture of the two. I want the diffusion coefficient $D_{12}$ at process pressure. How does the first Chapman–Enskog approximation for the mixture viscosity follow from the Boltzmann equation, how is it inverted for $D_{12}$, and when does the viscosity pass through a maximum as the composition changes?

---

## Answer

### 1. Premises and conventions

- The gas is dilute and classical. Its molecules are structureless, and they collide in pairs, elastically, through central forces. Molecular chaos holds.
- Species $i=1,2$ has molecular mass $m_i$, number density $n_i$ and mole fraction $x_i=n_i/n$, with $n=n_1+n_2$. I write $\theta=k_BT$, $M=m_1+m_2$ and $m_r=m_1m_2/M$.
- The flow is $u_x=\gamma y$, $u_y=u_z=0$, with uniform $T$, $n_1$ and $n_2$. Terms of first order in $\gamma$ are kept.
- $\mathbf C=\mathbf c-\mathbf u$ is the velocity relative to the flow. The viscosity $\mu$ is defined by $P_{xy}=-\mu\gamma$, where $P_{xy}=\sum_i\int m_iC_xC_yf_i\,d\mathbf C$.
- "First approximation" means that one term of the Sonine expansion is kept and that the equation is projected on this same term.

With $d\sigma$ the differential cross section and $\chi$ the deflection angle, define

$$Q^{(l)}=\int(1-\cos^l\chi)\,d\sigma,\qquad \Omega^{(l,s)}=\sqrt{\frac{\theta}{2\pi m_r}}\int_0^\infty e^{-t^2}t^{2s+3}Q^{(l)}\,dt,\qquad t^2=\frac{m_rg^2}{2\theta},$$

where $g$ is the relative speed. For a pair $ij$, the reduced mass and cross sections are those of that pair. Further, let

$$\mu_{ij}=\frac{5\theta}{8\,\Omega^{(2,2)}_{ij}},\qquad \mu_i\equiv\mu_{ii},\qquad A^*=\frac{\Omega^{(2,2)}_{12}}{2\,\Omega^{(1,1)}_{12}},\qquad s=\frac{5}{3A^*}.$$

Section 4 shows that $\mu_i$ is the viscosity of pure gas $i$.

### 2. The linearised equation and its projection

Write $f_i=f_i^0(1+\varphi_i)$, where $f_i^0$ is the Maxwellian centred on $\mathbf u$. At fixed $\mathbf c$, $\partial f_i^0/\partial y=f_i^0\,m_iC_x\gamma/\theta$. The flow is steady to this order because $\mathbf u\cdot\nabla\mathbf u=0$, $\nabla\cdot\mathbf u=0$ and the pressure is uniform. The Boltzmann equation then becomes

$$\frac{\gamma m_i}{\theta}C_xC_yf_i^0=\sum_j\iint f_i^0f_j^0\,(\Phi_{ij}'-\Phi_{ij})\,g\,d\sigma\,d\mathbf C_j,\qquad \Phi_{ij}=\varphi_i(\mathbf C_i)+\varphi_j(\mathbf C_j),$$

with primes for values after the collision. The left side fixes the angular form of $\varphi_i$, and the first approximation takes its coefficient as constant:

$$\varphi_i=-\frac{\gamma\,w_i}{n\theta^2}\,m_iC_xC_y .$$

This term changes neither density, flow velocity nor temperature, since $C_xC_y$ averages to zero against $1$, $\mathbf C$ and $C^2$. Because $\int f_i^0m_i^2C_x^2C_y^2\,d\mathbf C=n_i\theta^2$, the stress is $P_{xy}=-\gamma\sum_ix_iw_i$, so

$$\mu=x_1w_1+x_2w_2. \tag{1}$$

Now multiply the equation by $m_iC_xC_y$ and integrate over $\mathbf C_i$. The left side becomes $\gamma n_i\theta$. On the right, exchange each collision with its inverse: the volume element, $g$ and $d\sigma$ are unchanged, and energy and momentum conservation leave $f_i^0f_j^0$ unchanged. The difference thereby moves from $\Phi$ to the weight:

$$\gamma n_i\theta=\sum_jR_{ij},\qquad R_{ij}=\iiint f_i^0f_j^0\,m_i\big(C_{ix}'C_{iy}'-C_{ix}C_{iy}\big)\Phi_{ij}\,g\,d\sigma\,d\mathbf C_i\,d\mathbf C_j. \tag{2}$$

### 3. The collision integral

For the pair $ij$ let $M=m_i+m_j$ and $m_r=m_im_j/M$. With centre-of-mass velocity $\mathbf V$ and relative velocity $\mathbf g$,

$$\mathbf C_i=\mathbf V+\frac{m_j}{M}\mathbf g,\qquad \mathbf C_j=\mathbf V-\frac{m_i}{M}\mathbf g .$$

A collision keeps $\mathbf V$ and turns $\mathbf g$ into $\mathbf g'=\mathbf g\cos\chi+g\,\mathbf e\sin\chi$, where $\mathbf e$ is a unit vector normal to $\mathbf g$. Over the azimuth, $\mathbf e$ averages to zero and $e_xe_y$ averages to $-g_xg_y/(2g^2)$. Hence

$$\int(\mathbf g'-\mathbf g)\,d\sigma=-Q^{(1)}\mathbf g,\qquad \int(g_x'g_y'-g_xg_y)\,d\sigma=-\tfrac32Q^{(2)}g_xg_y .$$

With $B=V_xg_y+V_yg_x$, the weight in (2) integrates to

$$-m_i\left[\frac{m_j}{M}Q^{(1)}B+\frac32\Big(\frac{m_j}{M}\Big)^2Q^{(2)}g_xg_y\right],$$

while

$$\Phi_{ij}=-\frac{\gamma}{n\theta^2}\left[(m_iw_i+m_jw_j)V_xV_y+m_r(w_i-w_j)B+\frac{m_r}{M}(m_jw_i+m_iw_j)g_xg_y\right].$$

The product $f_i^0f_j^0$ separates into a Maxwellian of mass $M$ in $\mathbf V$ and one of mass $m_r$ in $\mathbf g$. Cross products of $V_xV_y$, $B$ and $g_xg_y$ average to zero by parity. The surviving averages use $\langle V_x^2\rangle=\theta/M$ and the angular averages $1/3$ of $g_x^2/g^2$ and $1/15$ of $g_x^2g_y^2/g^4$:

$$\langle B^2gQ^{(1)}\rangle=\frac{2\theta}{3M}\langle g^3Q^{(1)}\rangle,\qquad \langle g_x^2g_y^2\,gQ^{(2)}\rangle=\frac1{15}\langle g^5Q^{(2)}\rangle .$$

Substituting $t$ for $g$ in the Maxwellian gives

$$\langle g^3Q^{(1)}\rangle=\frac{16\theta}{m_r}\Omega^{(1,1)},\qquad \langle g^5Q^{(2)}\rangle=32\Big(\frac{\theta}{m_r}\Big)^2\Omega^{(2,2)} .$$

Collecting the mass factors,

$$R_{ij}=\frac{\gamma n_in_j}{n}\frac{m_im_j}{M^2}\left\{\frac{32}{3}\Omega^{(1,1)}_{ij}(w_i-w_j)+\frac{16}{5}\Omega^{(2,2)}_{ij}\Big(\frac{m_j}{m_i}w_i+w_j\Big)\right\}. \tag{3}$$

### 4. The mixture formula

For $j=i$ the first term of (3) vanishes, and the rest is $R_{ii}=\gamma n\theta\,x_i^2w_i/\mu_i$. In a pure gas, (2) then gives $w_i=\mu_i$, which identifies $\mu_i$ as the pure viscosity.

For unlike molecules, $\tfrac{16}{5}\Omega^{(2,2)}_{12}/\theta=2/\mu_{12}$ and $\tfrac{32}{3}\Omega^{(1,1)}_{12}/\theta=2s/\mu_{12}$. Dividing (2) by $\gamma n\theta$ leaves two linear equations:

$$H_{11}w_1+H_{12}w_2=x_1,\qquad H_{12}w_1+H_{22}w_2=x_2, \tag{4}$$

$$H_{11}=\frac{x_1^2}{\mu_1}+G\alpha_1,\qquad H_{22}=\frac{x_2^2}{\mu_2}+G\alpha_2,\qquad H_{12}=-G(s-1),$$

$$G=\frac{2x_1x_2m_1m_2}{\mu_{12}M^2},\qquad \alpha_1=\frac{5}{3A^*}+\frac{m_2}{m_1},\qquad \alpha_2=\frac{5}{3A^*}+\frac{m_1}{m_2}.$$

Solving (4) by Cramer's rule and inserting the result in (1) gives

$$\boxed{\;\mu=\frac{x_1^2H_{22}+x_2^2H_{11}-2x_1x_2H_{12}}{H_{11}H_{22}-H_{12}^2}\;} \tag{5}$$

As a check, put $m_1=m_2$ and $\mu_1=\mu_2=\mu_{12}$. Then $w_1=w_2=\mu_1$ solves (4), and $\mu=\mu_1$ at every composition.

### 5. The link to $D_{12}$

Take the gas at rest with uniform $p$ and $T$ and a gradient of $x_1$. Define $D_{12}$ by $\mathbf v_1-\mathbf v_2=-(D_{12}/x_1x_2)\nabla x_1$, where $\mathbf v_i$ are the mean species velocities. The first approximation is $\varphi_i=m_i\mathbf C\cdot\mathbf v_i/\theta$.

Multiply the equation for species 1 by $m_1\mathbf C$ and integrate. The left side is $\theta\nabla n_1=n\theta\nabla x_1$. Like collisions conserve the momentum of the species. For unlike collisions the weight integrates to $-m_rQ^{(1)}\mathbf g$, and the part of $\Phi_{12}$ odd in $\mathbf g$ is $m_r\mathbf g\cdot(\mathbf v_1-\mathbf v_2)/\theta$. Therefore

$$n\theta\nabla x_1=-\frac{n_1n_2m_r^2}{3\theta}\langle g^3Q^{(1)}\rangle(\mathbf v_1-\mathbf v_2)=-\frac{16}{3}n_1n_2m_r\Omega^{(1,1)}_{12}(\mathbf v_1-\mathbf v_2).$$

Comparison with the definition gives

$$D_{12}=\frac{3\theta}{16\,n\,m_r\Omega^{(1,1)}_{12}},\qquad\text{so}\qquad \mu_{12}=\frac{5}{3A^*}\,n\,m_rD_{12}. \tag{6}$$

With $n=p/\theta$, $D_{12}$ varies as $1/p$ at fixed $T$, while $\mu_{12}$ does not depend on pressure.

### 6. Inverting the formula

Let $\mu$, $\mu_1$, $\mu_2$, the composition and $A^*$ be known. The unknown in (5) is $G$. Expanding the determinant requires

$$\alpha_1\alpha_2-(s-1)^2=s\left(\frac{m_1}{m_2}+\frac{m_2}{m_1}+2\right)=\frac{sM^2}{m_1m_2}.$$

Multiplying (5) by its denominator then gives $aG^2+bG-d=0$, with

$$a=\frac{\mu sM^2}{m_1m_2},\qquad d=x_1^2x_2^2\,\frac{\mu_1+\mu_2-\mu}{\mu_1\mu_2},$$

$$b=\mu\left(\frac{x_1^2\alpha_2}{\mu_1}+\frac{x_2^2\alpha_1}{\mu_2}\right)-x_1^2\alpha_2-x_2^2\alpha_1-2x_1x_2(s-1).$$

If $\mu<\mu_1+\mu_2$, then $a$ and $d$ are positive and the product of the roots is negative. There is therefore one positive root, and (6) turns it into the diffusion coefficient:

$$G=\frac{-b+\sqrt{b^2+4ad}}{2a},\qquad D_{12}=\frac{2x_1x_2\,k_BT}{s\,M\,p\,G}. \tag{7}$$

**Error propagation.** In matrix form $\mu=x^{T}H^{-1}x$, so $d\mu=-w^{T}dH\,w$. The part of $H$ that depends on $\mu_{12}$ is proportional to $1/\mu_{12}$. Hence

$$S\equiv\frac{\mu_{12}}{\mu}\frac{\partial\mu}{\partial\mu_{12}}=1-\frac1\mu\left(\frac{x_1^2w_1^2}{\mu_1}+\frac{x_2^2w_2^2}{\mu_2}\right). \tag{8}$$

With the other inputs held fixed, a small relative error in $\mu$ reaches $D_{12}$ multiplied by $1/S$.

### 7. When there is a maximum

Let species 1 be the light one, and let $\mu_2\ge\mu_1$. If adding a little of species 1 to pure species 2 raises $\mu$, continuity forces a maximum between the two pure gases.

Set $c=2m_1m_2/(\mu_{12}M^2)$, so that $G=x_1x_2c$, and divide each row of (4) by its $x_i$. At $x_1=0$ the rows give

$$w_2=\mu_2,\qquad c\,\alpha_1w_1=1+c(s-1)\mu_2 .$$

Differentiating the second row at $x_1=0$ gives $dw_2/dx_1=\mu_2-c\mu_2[\alpha_2\mu_2-(s-1)w_1]$. Equation (1) then yields

$$\left.\frac{d\mu}{dx_1}\right|_{x_1=0}=w_1-c\mu_2\big[\alpha_2\mu_2-(s-1)w_1\big]=c\left(\alpha_1w_1^2-\alpha_2\mu_2^2\right).$$

For $s\ge1$ this is positive when

$$\frac{M^2}{2m_1m_2}\frac{\mu_{12}}{\mu_2}+s-1>\sqrt{\alpha_1\alpha_2}. \tag{9}$$

To see the role of the masses, hold the cross-section integrals $I_{ij}=\int_0^\infty e^{-t^2}t^7Q^{(2)}_{ij}\,dt$ and $s$ fixed. The definition of $\mu_{ij}$ gives $\mu_{12}/\mu_2=\kappa\sqrt{2m_1/M}$ with $\kappa=I_{22}/I_{12}$. For $r=m_2/m_1\to\infty$ the left side of (9) grows as $\kappa\sqrt{r/2}$ and the right side as $\sqrt{sr}$. In the same limit $\mu_1/\mu_2\to0$. Strongly disparate masses thus produce a maximum if $\kappa>\sqrt{2s}$, that is, if heavy molecules present a sufficiently larger cross section to each other than to light ones.

### 8. Illustration: H₂–SF₆

Species 1 is H₂ (2.016 amu) and species 2 is SF₆ (146.05 amu). The viscosities below are made-up readings at 300 K, so the results describe a model mixture with these masses. The readings are identified with the first-approximation values $\mu_1$, $\mu_2$ and $\mu$.

| Quantity | Value |
|---|---|
| $\mu_1$ | 9.0 × 10⁻⁶ Pa s |
| $\mu_2$ | 1.50 × 10⁻⁵ Pa s |
| $\mu$ at $x_1=$ 0.7 | 1.56 × 10⁻⁵ Pa s |
| $A^*$, assumed | 1.1 |
| process pressure $p$ | 100 Pa |

The mixture reading lies below $\mu_1+\mu_2$, so one positive root exists. The steps are:

1. $s=$ 1.515, $\alpha_1=$ 73.96 and $\alpha_2=$ 1.529.
2. The positive root in (7) is $G=$ 1090 (Pa s)⁻¹, which corresponds to $\mu_{12}=$ 5.18 × 10⁻⁶ Pa s.
3. Equation (7) then gives, at 100 Pa and 300 K,

**$D_{12}=$ 428 cm² s⁻¹.**

Equation (8) gives $S=$ 0.299. To first order, an error of 1 percent in the mixture reading therefore shifts $D_{12}$ by 3.34 percent.

The two sides of (9) are 13.4 and 10.6. The inequality holds, so this model mixture has a viscosity maximum at an intermediate composition, in line with a mixture reading above both pure-gas readings.